# The mass-variance parameter of In0.53Ga0.47As and its normalisation

## Question

I am estimating how strongly alloy disorder scatters phonons in In$_{0.53}$Ga$_{0.47}$As, for a thermal model of a transistor. My exercise says: "Treating disorder only on the cation sublattice, show that the mass-variance parameter is about 0.036 when normalised by the average mass of all atoms."

I took the variance of the In/Ga mass and divided by the square of the average mass of all atoms, As included. That gives 0.071, twice the stated value. Dividing by the square of the average cation mass gives 0.058. Treating the crystal as one big mixture of In, Ga and As gives 0.048.

Which number belongs in the scattering rate, and why should the As mass enter at all if As is not disordered?

## Answer

The wording leaves out one instruction: the squared deviation must also be **averaged over all atoms**, including the As atoms, whose deviation is zero. Half of the atoms are As, and this supplies your missing factor of two. The scattering rate shows why this average is the right partner for the volume per atom.

### The number

Let $x=0.53$ be the In fraction of the cations and $\Delta=M_{\rm In}-M_{\rm Ga}$. The mean cation mass is

$$M_c=xM_{\rm In}+(1-x)M_{\rm Ga}.$$

An In atom deviates from it by $(1-x)\Delta$, and a Ga atom by $-x\Delta$. The cation variance is therefore

$$\sigma^2=x(1-x)^2\Delta^2+(1-x)x^2\Delta^2=x(1-x)\Delta^2,$$

because the common factor $x(1-x)\Delta^2$ multiplies $(1-x)+x=1$.

There are as many As atoms as cations, so the mean over all atoms is $\sigma^2/2$. With $\bar M=(M_c+M_{\rm As})/2$,

$$g=\frac{\sigma^2/2}{\bar M^2}=\frac{x(1-x)\,(M_{\rm In}-M_{\rm Ga})^2}{2\bar M^2}.$$

The standard atomic weights are 114.818 u (In), 69.723 u (Ga) and 74.922 u (As). They give $\Delta=45.095$ u, $M_c=93.623$ u and $\bar M=84.272$ u. Then

$$\sigma^2=0.2491\times(45.095\ {\rm u})^2=506.56\ {\rm u}^2,$$

$$g=\frac{253.28}{(84.272)^2}=0.0357\approx0.036.$$

### Why the As mass enters

Assume that each cation site is filled at random, independently of the others, and that only the masses are disordered. For harmonic motion at angular frequency $\omega$,

$$M_i\omega^2\mathbf u_i=\sum_j\Phi_{ij}\mathbf u_j ,$$

where $\Phi$ holds the force constants. Write $M_i=\bar M_i+\delta M_i$, with $\bar M_i$ the mean mass on the sublattice of atom $i$. Set $\boldsymbol\psi_i=\sqrt{\bar M_i}\,\mathbf u_i$ and divide by $\sqrt{\bar M_i}$:

$$\sum_jD_{ij}\boldsymbol\psi_j+V_i\boldsymbol\psi_i=\omega^2\boldsymbol\psi_i,$$

$$D_{ij}=\frac{\Phi_{ij}}{\sqrt{\bar M_i\bar M_j}},\qquad V_i=-\omega^2\frac{\delta M_i}{\bar M_i}.$$

$D$ describes an ordered crystal with average cations. $V$ vanishes on As, has zero mean on the cations, and has variance $\omega^4\sigma^2/M_c^2$ there.

To second order in $V$, a mode $k$ of the ordered crystal has its squared frequency shifted by the self-energy

$$\Sigma_k=\sum_{k'}\frac{\langle|V_{kk'}|^2\rangle}{\omega^2-\omega_{k'}^2+i0}.$$

Its imaginary part is $-\pi\sum_{k'}\langle|V_{kk'}|^2\rangle\,\delta(\omega^2-\omega_{k'}^2)$. Since a small change in $\omega^2$ is $2\omega$ times the change in $\omega$, the frequency acquires the imaginary part ${\rm Im}\,\Sigma_k/2\omega$. The energy goes as the square of the amplitude, so it decays at twice this rate, $1/\tau=-{\rm Im}\,\Sigma_k/\omega$. With $\delta(\omega^2-\omega_{k'}^2)=\delta(\omega-\omega_{k'})/2\omega$,

$$\frac1\tau=\frac{\pi}{2\omega^2}\sum_{k'}\langle|V_{kk'}|^2\rangle\,\delta(\omega-\omega_{k'}).$$

For $N$ primitive cells, a normalised mode has the cation part $N^{-1/2}\mathbf e_c\,e^{i\mathbf k\cdot\mathbf R}$. Different cations are uncorrelated, so their $N$ contributions add in the mean square:

$$\langle|V_{kk'}|^2\rangle=\frac{1}{N^2}\,N\,\frac{\omega^4\sigma^2}{M_c^2}\,|\mathbf e_c^*\cdot\mathbf e_c'|^2 .$$

Hence

$$\frac1\tau=\frac{\pi\omega^2}{2}\,\frac{\sigma^2}{M_c^2}\,\frac1N\sum_{k'}|\mathbf e_c^*\cdot\mathbf e_c'|^2\,\delta(\omega-\omega_{k'}).$$

So far the cation mean mass is the natural normalisation, as in your 0.058. The As mass enters through the mode. In a long acoustic wave the two atoms of a cell move together along a unit vector $\mathbf n$. Because $\boldsymbol\psi=\sqrt{\bar M}\,\mathbf u$, normalisation over the cell gives

$$\mathbf e_c=\sqrt{\frac{M_c}{M_c+M_{\rm As}}}\;\mathbf n .$$

The overlap of two such modes is

$$|\mathbf e_c^*\cdot\mathbf e_c'|^2=\frac{M_c^2}{(M_c+M_{\rm As})^2}\,(\mathbf n\cdot\mathbf n')^2 .$$

The factor $M_c^2$ cancels, and the cell mass $M_c+M_{\rm As}=2\bar M$ remains. Physically, a heavier As atom adds inertia to the moving cell, so a given In/Ga difference is a smaller fraction of what moves.

### Why the average is per atom

Let the three acoustic branches have the same speed $v$. At each $\mathbf k'$ their polarisations form an orthonormal set, so $\sum(\mathbf n\cdot\mathbf n')^2=1$. The remaining sum counts wave vectors:

$$\frac1N\sum_{\mathbf k'}\delta(\omega-vk')=V_{\rm cell}\int_0^\infty\frac{4\pi k'^2\,dk'}{(2\pi)^3}\,\delta(\omega-vk')=\frac{V_{\rm cell}\,\omega^2}{2\pi^2v^3}.$$

Therefore

$$\frac1\tau=\frac{\pi\omega^2}{2}\,\frac{\sigma^2}{4\bar M^2}\,\frac{V_{\rm cell}\,\omega^2}{2\pi^2v^3}
=V_{\rm cell}\,\frac{\sigma^2}{4\bar M^2}\,\frac{\omega^4}{4\pi v^3}.$$

A primitive cell holds two atoms, so $V_{\rm cell}=2V_{\rm atom}$ and

$$\boxed{\frac1\tau=\frac{V_{\rm atom}\,g\,\omega^4}{4\pi v^3},\qquad g=\frac{\sigma^2}{2\bar M^2}}$$

You may equally use the parameter per cell, $\sigma^2/(2\bar M)^2=0.0178$, with the volume per cell. The product is the same. Your 0.071 would need the volume per atom multiplied by the cation share, one half. Used with the full volume per atom, it doubles the rate.

If the branches have different speeds and the crystal is treated as isotropic, the mean of $(\mathbf n\cdot\mathbf n')^2$ over directions is $1/3$ for each branch. Then $1/v^3$ becomes $\frac13\sum_j1/v_j^3$, and $g$ is unchanged.

### When the As mass enters differently

The cancellation of $M_c$ belongs to long acoustic waves. In a long optical wave the centre of mass of the cell is at rest, $M_c\mathbf u_c+M_{\rm As}\mathbf u_{\rm As}=0$. Thus $u_{\rm As}=-(M_c/M_{\rm As})u_c$, and the cation weight is

$$|\mathbf e_c|^2=\frac{M_cu_c^2}{M_cu_c^2+M_{\rm As}u_{\rm As}^2}=\frac{1}{1+M_c/M_{\rm As}}=\frac{M_{\rm As}}{M_c+M_{\rm As}} .$$

If the second-order formula is applied to scattering between two such modes, the mass factor per cell is

$$\frac{\sigma^2}{M_c^2}\,\frac{M_{\rm As}^2}{(M_c+M_{\rm As})^2}=0.0178\left(\frac{74.922}{93.623}\right)^2=0.0114,$$

instead of 0.0178. This shows how the weighting changes, but it does not give a usable optical scattering rate. In this alloy the In–As and Ga–As vibrations form largely separate optical bands, so the disorder is not a weak perturbation there. No single $g$ therefore serves the whole spectrum. The value 0.036 is the long-wave acoustic one.

### What is wrong with 0.048

The variance of all three masses about $\bar M$ has two parts. One is the spread within the sublattices, $\sigma^2/2$. The other is the spread between the sublattice means, which lie at $\bar M\pm(M_c-M_{\rm As})/2$. Its contribution to the parameter is

$$\frac{(M_c-M_{\rm As})^2}{4\bar M^2}=\frac{(18.70)^2}{4\,(84.272)^2}=0.0123,$$

and $0.0357+0.0123=0.0480$.

This second part repeats identically in every cell. Its matrix element between two waves contains $\sum_{\mathbf R}e^{i(\mathbf k'-\mathbf k)\cdot\mathbf R}$, which vanishes unless $\mathbf k'-\mathbf k$ is a reciprocal-lattice vector. Two different long waves do not satisfy that condition. The regular contrast shapes the phonon bands but does not scatter the phonons.

A chain makes the distinction visible. Let alternating cations and As atoms be joined by equal springs $K$, with spacing $d$, and define $w^2=\bar M\omega^2/K\ll1$. The long-wave speed is $v=d\sqrt{K/\bar M}$. In one dimension the states travelling backwards contribute $2d/(2\pi v)$ per cell to the frequency sum, so the backscattering rate is

$$\frac{1}{\tau_b}=\frac{\pi\omega^2}{2}\,\frac{\sigma^2}{4\bar M^2}\,\frac{2d}{2\pi v}=\frac{\omega^2\sigma^2d}{8\bar M^2v}.$$

The wave passes one atom in the time $d/v$. The reflection probability per atom is

$$R=\frac{d}{v\tau_b}=\frac{\omega^2d^2}{v^2}\,\frac{\sigma^2}{8\bar M^2}=\frac{g\,w^2}{4},$$

since $\omega d/v=w$. At $w=0.05$ this is $2.229\times10^{-5}$. One can also put a single In or Ga atom into the average ordered chain and solve the scattering problem with transfer matrices. Weighting the two reflections by $x$ and $1-x$, and halving for the As sites, gives $2.231\times10^{-5}$.

For many scatterers, let $T_1,T_2$ be two transmission probabilities and $R_i=1-T_i$. Summing the multiple reflections and averaging over the phase between the scatterers gives $\langle1/T_{12}\rangle=(1+R_1R_2)/(T_1T_2)$. Hence

$$\left\langle\frac{2}{T_{12}}-1\right\rangle=\frac{4-2T_1-2T_2+T_1T_2}{T_1T_2}=\left(\frac2{T_1}-1\right)\left(\frac2{T_2}-1\right).$$

The phase between neighbouring cations is not in fact random when $w\ll1$: a like pair reflects about $2(R_1+R_2)$ and an unlike pair almost nothing. What removes the interference terms here is the average over occupations. Each reflection amplitude is proportional to $\delta M$, and $\langle\delta M_1\delta M_2\rangle=0$ for independent sites, so for weak scatterers the result is the same as that of the phase average. For weak reflection each factor is about $1+2R$. The mean of $1/T$ then grows exponentially at the rate $2R=gw^2/2$ per atom. The mean square displacement of a solution started at one end grows at the same rate, because both are quadratic in the transfer matrix.

This growth can be computed without assuming weak scattering. The displacements obey $u_{n+1}=(2-M_n\omega^2/K)u_n-u_{n-1}$, so the averages of $u_n^2$, $u_nu_{n-1}$ and $u_{n-1}^2$ are carried along the chain by a $3\times3$ matrix. Its largest eigenvalue gives the growth. At $w=0.05$, dividing the growth per atom by $w^2/2$ gives:

- 0.0357 for random cations and regular As;
- 0.0480 if In, Ga and As are shuffled over all sites;
- zero, to rounding error, for average cations alternating with As.

So 0.048 describes a different material, one in which In, Ga and As all sit at random on both sublattices.

### What it means for a 1 THz phonon

Take rough values for this alloy: lattice constant $a=0.587$ nm and mean sound speed $v=3.0$ km/s. The cubic cell holds eight atoms, so $V_{\rm atom}=a^3/8=0.0253$ nm$^3$. At 1 THz, $\omega=6.283\times10^{12}$ rad/s, and

$$\frac1\tau=\frac{(2.528\times10^{-29}\ {\rm m^3})(0.03566)(6.283\times10^{12}\ {\rm s^{-1}})^4}{4\pi\,(3000\ {\rm m/s})^3}\approx4.1\ {\rm ns^{-1}} .$$

The lifetime is about 0.24 ns and the mean free path $v\tau$ about 0.7 µm. At half the frequency this rate is sixteen times smaller, so mass disorder hinders long waves much less.

### How far to trust it in a real device

The mass part of $g$ is well determined. Changing $x$ to 0.52 or 0.54 gives 0.0359 or 0.0354. For the natural isotopes, take two Ga isotopes in the ratio 60:40 and two In isotopes in the ratio 4:96, each pair 2 u apart. They add about 0.1 % to $g$.

The larger uncertainty is that In and Ga also differ in size and bonding. A phenomenological estimate adds

$$g_s=S\,\frac{x(1-x)}2\left(\frac{a_{\rm InAs}-a_{\rm GaAs}}a\right)^2 .$$

With rough lattice constants of 0.606 and 0.565 nm, the bracket is 0.070. The coefficient $S$ is not fixed by this argument. Letting it run from 10 to 100 gives $g_s$ from 0.006 to 0.061, and at $S\approx59$ it equals the mass term. A value of $g$ fitted to a measured thermal conductivity may therefore differ from 0.036 without any error in the masses.

The rate itself has further limits:

- **Sound speed.** A speed 10 % lower, with all else fixed, raises the rate by a factor 1.37. Slow transverse waves weigh heavily in $\sum_j1/v_j^3$. The speed to use is the average of $1/v^3$ over branches and directions; elastic constants interpolated between InAs and GaAs give about 2.9 km/s, and with it 4.7 ns$^{-1}$ instead of 4.1.
- **Dispersion.** Take $\omega=(2vq_D/\pi)\sin(\pi q/2q_D)$ with $q_D=(6\pi^2/V_{\rm cell})^{1/3}$. Replacing $\omega^2/v^3$ by $q^2/(d\omega/dq)$ in the count of final states raises the rate at 1 THz by about 9 %. This is a low estimate for the real alloy: the curve tops out at 3.2 THz, whereas the transverse branches flatten towards roughly 1.5–2 THz at the zone edge. A force-constant model fitted to the elastic constants and to such zone-edge frequencies raises the rate at 1 THz by about 30 % (28–36 % as the zone-edge values are varied); together with the lower average speed this gives about 6 ns$^{-1}$. Treat 4.1 ns$^{-1}$ as the long-wave law's value at a round speed, not a precise rate. The correction grows with frequency, so the $\omega^4$ law should not be carried to the top of the acoustic bands.
- **Other phonons.** A rough Umklapp rate is $\hbar\gamma^2\omega^2T\,e^{-\theta/3T}/(\bar Mv^2\theta)$. With Grüneisen parameter $\gamma=1$, Debye temperature $\theta=300$ K and $T=300$ K, it gives 2.4 ns$^{-1}$ at 1 THz, comparable with the alloy rate. It varies as $\omega^2$, so in this estimate it exceeds alloy scattering below about 0.8 THz. This estimate is not calibrated: used with mass disorder alone in such a lattice model, it gives a bulk conductivity of roughly 20 W/(m K), several times the measured value of about 5 W/(m K), so the strain and phonon–phonon terms must be fitted or computed.
- **Surfaces.** A transistor channel may be roughly 10 nm thick. If its surfaces scatter diffusely, their rate is of order $v/(10\ {\rm nm})=300$ ns$^{-1}$, far above 4.1 ns$^{-1}$. For 1 THz phonons in such a layer, the surfaces then matter more than the choice between 0.036 and 0.071. This does not make the choice unimportant for heat flow: the alloy rate rises steeply with frequency, so for faster phonons, which also carry heat, it can rival the surface rate even in a thin layer.

Random occupation is also an assumption. If neighbouring cations are correlated, $\sigma^2$ is multiplied by $\sum_{\mathbf R}C(\mathbf R)\cos[(\mathbf k'-\mathbf k)\cdot\mathbf R]$, where $C(\mathbf R)$ is the mass correlation normalised to $C(0)=1$. Clustering of like atoms raises this factor for long waves. A tendency to alternate lowers it.

For your thermal model, use $g=0.036$ with $V_{\rm atom}=a^3/8$ for the mass disorder, and keep strain, phonon–phonon and surface scattering as separate terms.
